# Why an SiO2/HfO2 Bilayer Leaks Differently Under Opposite Biases

## A case that can be seen through

Put two insulating layers between identical metals. Give both layers the same barrier \(\phi\) and the same electron mass \(m\), but let layer 2 have so large a permittivity that all the voltage falls across layer 1. Electrode A touches layer 1 and electrode B touches layer 2. Consider an electron at the Fermi level of whichever electrode injects it, with bias magnitude \(V<\phi\). Atomic units are used in the derivations, so \(\hbar=e=m_e=1\).

- Entering from A, it meets layer 1 sloping from \(\phi\) to \(\phi-V\), then layer 2 at the constant height \(\phi-V\).
- Entering from B, it meets layer 2 at the constant height \(\phi\), then layer 1 sloping from \(\phi\) to \(\phi-V\).

Layer 1 costs the same in both directions. Layer 2 is lower by \(V\) when the electron comes from A, so A injects more easily. The voltage was dropped before layer 2 in one case and after it in the other.

The real bilayer adds a voltage drop in layer 2 and different barriers and masses. Their effects are examined below.

## Contribution of exchanging the occupations: none

Let \(V\) be the potential of B relative to A, so that \(V>0\) drives electrons from A to B. Transport is taken as coherent and elastic, with momentum \(k_\parallel\) parallel to the layers conserved. Write \(u=k_\parallel^2/2\). The wave equation is

\[
-\frac12\frac{d}{dx}\left(\frac1m\frac{d\psi}{dx}\right)+\left(U+\frac um\right)\psi=E\psi .
\]

For two solutions at the same \(E\) and \(u\), \(W=(\psi_1\psi_2'-\psi_2\psi_1')/m\) is constant: on differentiating, the potential and energy terms cancel. Let \(\psi_1\) be incident from A and \(\psi_2\) from B. In the electrodes \(m=1\), and

\[
\begin{aligned}
\text{A:}\quad &\psi_1=e^{ik_Ax}+re^{-ik_Ax},\quad \psi_2=t'e^{-ik_Ax}, & W&=-2ik_At',\\
\text{B:}\quad &\psi_1=te^{ik_Bx},\quad \psi_2=e^{-ik_Bx}+r'e^{ik_Bx}, & W&=-2ik_Bt .
\end{aligned}
\]

The terms containing \(r\) and \(r'\) cancel. Hence \(k_At'=k_Bt\), and the flux transmissions agree:

\[
T_{B\to A}=\frac{k_A}{k_B}|t'|^2=\frac{k_B}{k_A}|t|^2=T_{A\to B}.
\]

In the profile at \(V=+1\) V of the example below, solutions started from either side agreed to a relative difference of at most \(2.7\times10^{-15}\) at the energies tested.

One spin state carries \(dE/2\pi\) electrons per unit time in an energy interval \(dE\). With two spins and \(d^2k_\parallel=2\pi\,du\), the current density is

\[
J=2\int\frac{2\pi\,du}{(2\pi)^2}\int\frac{dE}{2\pi}\,T(f_A-f_B)
=\frac1{2\pi^2}\int du\int dE\,T(E,u;V)(f_A-f_B).
\]

If the profile could be frozen while \(f_A\) and \(f_B\) were exchanged, \(J\) would change sign and keep its magnitude. Reversing the bias exchanges \(f_A\) and \(f_B\) when \(E\) is measured from the midpoint of the two Fermi levels. With that energy zero, any polarity dependence must come from the dependence of \(T\) on \(V\). If \(E\) is measured from the Fermi level of A instead, the conducting window itself moves from \([-V,0]\) to \([0,V]\) on reversal, so \(T\) must be compared at correspondingly shifted energies.

## Contribution of the changed profile

Measure energy from the Fermi level of A. Identical electrodes give no built-in voltage, and the layers are assumed free of charge. Then

\[
U(x;V)=\phi(x)-Vg(x),
\]

where \(g\) rises from 0 at A to 1 at B and is the fraction of the voltage dropped up to \(x\). Reversing the bias gives \(\phi+Vg\).

In a mirror-symmetric stack of thickness \(d\), \(\phi(d-x)=\phi(x)\), \(m(d-x)=m(x)\) and \(g(d-x)=1-g(x)\). The mirror image of \(U(x;V)\) is then

\[
\phi(x)-V[1-g(x)]=U(x;-V)-V .
\]

It is the reversed-bias profile with a shifted energy zero, so the current magnitudes agree. A bilayer lacks this symmetry. Reciprocity compares two directions in one profile; reversing the bias compares two profiles.

### Sharing the voltage

Without interface charge, \(\varepsilon_1F_1=\varepsilon_2F_2\), where \(F_i\) is the field in layer \(i\). Since \(V=F_1t_1+F_2t_2\), the voltage shares are

\[
g_i=\frac{t_i/\varepsilon_i}{t_1/\varepsilon_1+t_2/\varepsilon_2},\qquad g_1+g_2=1.
\]

### The exponent at small bias

Take \(u=0\) and the energy midway between the two Fermi levels, \(E=-V/2\). Then

\[
U-E=\phi-V\left(g-\tfrac12\right),
\]

and reversing the bias changes only the sign of the tilt. In the semiclassical approximation \(T\propto e^{-2S}\), with \(S=\int\sqrt{2m(U-E)}\,dx\). Because \(d\sqrt{2m\phi}/d\phi=\sqrt{m/(2\phi)}\), first order in \(V\) gives

\[
S(V)-S(-V)=-V\int\sqrt{\frac{m}{2\phi}}\,(2g-1)\,dx .
\]

The mean of \(g\) is \(g_1/2\) in layer 1, so the mean of \(2g-1\) there is \(g_1-1=-g_2\). In layer 2 the mean of \(g\) is \(g_1+g_2/2\), so the mean of \(2g-1\) is \(2g_1+g_2-1=g_1\). Multiplying the action difference by \(-2\) gives

\[
\boxed{\ln\frac{T(V)}{T(-V)}\simeq2V(\tau_2g_1-\tau_1g_2)},\qquad
\tau_i=t_i\sqrt{\frac{m_i}{2\phi_i}} .
\]

Here \(\tau_i\) measures how strongly the action of a layer responds to a change of its barrier. The first term is the opening case: layer 2 is lowered by the drop in layer 1. The second is the same effect with the layers exchanged, and it favours B.

Inserting \(g_i\) and \(\tau_i\) shows what decides the sign:

\[
2V(\tau_2g_1-\tau_1g_2)=
\frac{2Vt_1t_2}{\varepsilon_2t_1+\varepsilon_1t_2}
\left(\varepsilon_2\sqrt{\frac{m_2}{2\phi_2}}-\varepsilon_1\sqrt{\frac{m_1}{2\phi_1}}\right).
\]

If the bracket vanishes, an asymmetric stack has no polarity dependence at this order of the exponent. At this order, and for parabolic dispersion, thicknesses set the size of the effect but not its sign. When the bracket is small, prefactors and higher orders can decide the sign of the current ratio, and thickness then matters: in the example below with an HfO2 permittivity of 4.3, the log ratio of the currents at 1 V is \(-0.024\) for layers of 1 and 2 nm but \(+0.010\) for 0.3 and 0.6 nm.

## Weighing the two terms

Take 1 nm SiO2 and 2 nm HfO2, with rough typical permittivities 3.9 and 20, barriers 3.6 and 2.0 eV, and masses 0.5 and 0.2. The metals have a Fermi energy of 5 eV above the band bottom. The temperature is zero unless stated. The shares are

\[
g_1=\frac{1/3.9}{1/3.9+2/20}=0.719,\qquad g_2=0.281 .
\]

At 1 V the fields are 7.19 MV/cm in SiO2 and 1.40 MV/cm in HfO2, with the same magnitudes for both polarities. With \(\tau_1=25.98\), \(\tau_2=44.08\) and 1 hartree = 27.21 eV,

\[
\ln\frac{T(V)}{T(-V)}\simeq\frac{2}{27.21}\,(31.7-7.3)\simeq1.79,
\]

a ratio of about 6.0. The term favouring A is more than four times the opposing one.

The law was tested against transmission computed from the wave equation at 0.1 V. Both thicknesses were first doubled and then quadrupled, so that factors independent of thickness cancel from the change in the log ratio. The computed change divided by the predicted one was 1.0000.

## Weighing the material contrasts

The full current integral gives \(\ln(J_A/J_B)=1.925\) at 1 V, where the subscript names the injecting electrode. Changing only the HfO2 properties named, with thicknesses and bias fixed, gives:

- HfO2 permittivity set to 3.9: \(-0.142\).
- HfO2 barrier and mass set to the SiO2 values: \(2.271\).
- HfO2 permittivity set to 4.60, which makes the bracket vanish: \(0.058\).

For these parameters the permittivity contrast produces the asymmetry. The barrier and mass contrast alone gives a weak preference for B. It is weak because two effects partly cancel: at equal permittivities the barrier contrast by itself gives \(+0.41\) and the mass contrast by itself \(-0.40\). Its sign depends on the rough HfO2 mass, and a mass of 0.3 instead of 0.2 turns \(-0.142\) into \(+0.06\). The two separate results sum to 2.129, not 1.925, so the contrasts do not contribute additively. The small remainder in the third case is allowed, because the cancellation concerns only the first-order exponent. The remainder is 0.002 at 0.1 V, so its part linear in \(V\) is about 0.02 at 1 V and more than half of the 0.058 comes from higher orders in \(V\). At 1 V it grows to 0.138 when both thicknesses are doubled.

A uniform 3 nm film and a symmetric SiO2/HfO2/SiO2 stack of 0.5/2/0.5 nm both gave log ratios of magnitude below \(10^{-13}\). Being non-uniform is therefore not enough; mirror symmetry must be broken.

## The limit of small bias

Suppose \(J\) is smooth at zero bias, \(J=GV+BV^2+\cdots\). For \(V>0\) the two magnitudes are \(GV+BV^2\) and \(GV-BV^2\), so

\[
\ln\frac{J_A}{J_B}\simeq\frac{2BV}{G}.
\]

Both polarities share the conductance \(G\), and their difference starts at \(V^2\). The computed log ratio is proportional to the bias to within about 10% up to 1 V. The currents themselves outgrow the two-term expansion: from 0.1 to 1.0 V their difference rises by a factor of about 350, not 100.

- 0.1 V: \(J_A=8.43\times10^{-4}\), \(J_B=7.07\times10^{-4}\) A/cm², log ratio 0.176.
- 0.5 V: \(7.94\times10^{-3}\) and \(3.22\times10^{-3}\) A/cm², log ratio 0.902.
- 1.0 V: \(5.64\times10^{-2}\) and \(8.23\times10^{-3}\) A/cm², log ratio 1.925.

## Contribution of finite bias

At 1 V, an electron at the Fermi level of A meets SiO2 falling from 3.60 to 2.88 eV and HfO2 from 1.28 to 1.00 eV. From B it meets HfO2 falling from 2.00 to 1.72 eV and SiO2 from 3.32 to 2.60 eV. For a barrier falling linearly from \(a\) to \(b\), using the height \(w\) as the variable, with \(dx=-t\,dw/(a-b)\),

\[
S=\frac{\sqrt{2m}\,t}{a-b}\int_b^a\sqrt w\,dw
=\frac{2\sqrt{2m}\,t}{3}\,\frac{a^{3/2}-b^{3/2}}{a-b}.
\]

Adding the layers gives \(S_A=11.408\) and \(S_B=12.476\), hence \(e^{2(S_B-S_A)}=8.47\). The full current ratio is 6.85. It also contains interface prefactors and the ranges of energy and transverse momentum that contribute, which were not separated here. The trapezoid formula requires \(b\ge0\); above 2 V, part of the HfO2 lies below the Fermi level of A and the integral must stop where the barrier ends.

## Contributions left out, and real stacks

The thicknesses and material parameters are roughly those of a transistor gate stack, and the SiO2 field is about half of a rough thin-film breakdown field of 15 MV/cm. Each change below was made alone at 1 V; the number is the new \(J_A/J_B\), to be compared with 6.85.

- Temperature of 400 K: 6.95.
- Image forces, keeping only the first image in each metal: about 7.9, with the currents about 25 and 22 times larger. The divergent image potential was cut off at the metal band bottom. A cutoff at 2.5 eV instead of 5 eV gives 7.8 with factors of 21 and 19, and summing all images between the two metals gives 7.8 with factors of about 19 and 17. These values use the local optical permittivity, 2.1 or 4.0, and omit images at the interface between the two oxides; including those gives about 7.7.
- Two-band dispersion, replacing \(m\) by \(m[1-(U-E)/E_g]\) with gaps \(E_g\) of 9.0 and 5.8 eV: 2.70, with \(J_A\) rising to 3.16 A/cm². The rise comes from keeping 0.5 and 0.2 as band-edge masses; if the masses are instead raised so that the zero-bias decay at the Fermi level is unchanged, the ratio is 3.4 and \(J_A\) falls to 0.022 A/cm².
- Screening over 0.060 nm in each electrode: 4.22, since part of the voltage then falls in the metals (4.21 when the band bending inside the metals is kept in the wave equation).
- \(5\times10^{12}\) cm⁻² trapped electrons at the inner interface, the same for both polarities and treated as fixed charge that carries no current: 6.72.
- HfO2 mass of 0.1: 3.57.
- HfO2 permittivity of 16 or 30: 5.3 or 10.2. Permittivity of 7 instead of 3.9 for the 1 nm layer: 3.4.
- A dipole step of up to 0.4 eV of either sign at the inner interface, which gives a built-in field even between identical metals, with the barriers at the metals held fixed: between 6.6 and 7.1.

The preference for A survives each of these changes, but single changes alter its size by up to a factor of 2.5, and the absolute current by more. Combined changes go further: two-band dispersion, screening and an HfO2 mass of 0.1 together give 1.8. With two-band dispersion and barriers of 4.5 and 2.9 eV, near midgap as for a high-work-function metal, the ratio is only 1.2, and barriers of 4.9 and 3.3 eV, beyond midgap, reverse it to 0.88. A transistor also breaks the assumption of identical electrodes, because one of them is silicon. Its band bending and any built-in voltage add a polarity dependence that is not estimated here.

Traps can change the sign. Consider elastic steps through \(10^{12}\) cm⁻² traps in the middle of the HfO2, with attempt rate \(10^{13}\) s⁻¹ and a level at the Fermi energy at zero bias. If \(g_t\) is the voltage fraction dropped up to the trap, the level lies at \(-Vg_t\), and the barrier above it is \(\phi+V(g_t-g)\). Between A and the trap \(g<g_t\), so this barrier, which includes the SiO2, is higher for \(V>0\) than for \(V<0\). Let \(p_A\) and \(p_B\) be the tunnelling probabilities \(e^{-2S}\) between the trap and each electrode, and \(\nu\) the attempt rate. In the steady state filling and emptying balance, so the flow per trap is \(\nu p_Ap_B/(p_A+p_B)\). Here \(p_A\) is much the smaller for both polarities, so the flow is close to \(\nu p_A\) and the trap path favours injection from B: \(8.0\times10^{-3}\) against \(9.4\times10^{-4}\) A/cm².

Added to direct tunnelling as a parallel path, it lowers the ratio to about 3.5. With ten times as many traps, the same estimate gives about 0.066 A/cm² from A and 0.088 A/cm² from B, which reverses the preference. This estimate ignores the charge on the traps, which are nearly empty for \(V>0\) and nearly full for \(V<0\). Including it gives 0.066 and 0.096 A/cm² for traps neutral when empty, and 0.083 and 0.088 A/cm² for traps neutral when full, so for this position and level the reversal can be marginal.

Both choices matter. Traps nearer the inner interface, where \(p_A\) and \(p_B\) are comparable, carry far more: \(10^{12}\) cm⁻² at the interface, with the same level and attempt rate, give about 0.8 A/cm² from A and 1.4 A/cm² from B, and the total ratio falls to 0.57. The elastic path also needs the level to lie between the two Fermi levels. In the middle of the HfO2 \(g_t=g_1+g_2/2=0.86\), so at 1 V and zero temperature a level more than 0.14 eV above the zero-bias Fermi energy conducts only from A, and one more than 0.14 eV below it only from B. For a level 0.5 eV above, the total ratio rises to 7.5 with \(10^{12}\) cm⁻² traps and to 13.6 with \(10^{13}\) cm⁻², ignoring their charge. Traps can thus strengthen or reverse the preference, and the polarity of a measured leakage current does not by itself identify direct tunnelling. The remaining computed values are in the numerical output.

## Calculated quantities

```
A = electrons enter at SiO2 side; B = at HfO2 side
SiO2: t 1.0 nm, permittivity 3.9, barrier 3.6 eV, mass 0.5 m_e
HfO2: t 2.0 nm, permittivity 20.0, barrier 2.0 eV, mass 0.2 m_e
Electrode Fermi energy above band bottom: 5.0 eV
Bias magnitude: 1.0 V
Voltage shares SiO2, HfO2: 0.719, 0.281
Fields SiO2, HfO2: 7.19, 1.40 MV/cm
tau1, tau2: 25.98, 44.08 atomic units
A barrier edges, SiO2 then HfO2: 3.60, 2.88, 1.28, 1.00 eV
B barrier edges, HfO2 then SiO2: 2.00, 1.72, 3.32, 2.60 eV
Actions S_A, S_B: 11.408, 12.476 (units of hbar)
Exponential ratio exp[2(S_B-S_A)]: 8.47
Largest relative reciprocity error: 2.7e-15
Mid-window T at +1 V, -1 V: 2.494e-11, 3.800e-12
Linear law ln ratio at 1 V: 1.795
Linear law ratio at 1 V: 6.02
Thickness-doubling test, exact/law: 1.0000
0.1 V: J_A 8.425e-04, J_B 7.067e-04 A/cm2, ratio 1.192, ln 0.176
0.5 V: J_A 7.939e-03, J_B 3.222e-03 A/cm2, ratio 2.464, ln 0.902
1.0 V: J_A 5.642e-02, J_B 8.233e-03 A/cm2, ratio 6.853, ln 1.925
Controls at 1 V, ln(J_A/J_B):
  equal permittivities (3.9): -0.142
  equal barriers and masses (SiO2 values): 2.271
  uniform 3 nm film: 9.7e-15 (magnitude)
  SiO2/HfO2/SiO2, 0.5/2/0.5 nm: 6.7e-16 (magnitude)
  compensating permittivity 4.60: 0.058
Neglected effects at 1 V, one at a time:
  400 K: J_A 6.05e-02, J_B 8.70e-03 A/cm2, ratio 6.95
  metal image forces: J_A 1.44e+00, J_B 1.81e-01 A/cm2, ratio 7.92
  two-band dispersion: J_A 3.16e+00, J_B 1.17e+00 A/cm2, ratio 2.70
  electrode screening: J_A 4.30e-02, J_B 1.02e-02 A/cm2, ratio 4.22
  trapped interface electrons: J_A 4.70e-02, J_B 6.99e-03 A/cm2, ratio 6.72
  HfO2 mass 0.1: J_A 8.01e-01, J_B 2.24e-01 A/cm2, ratio 3.57
Screening length per electrode: 0.060 nm
Interface electrons: 5.0e+12 cm-2, energy rise 0.065 eV
Gaps for two-band case: 9.0, 5.8 eV
Optical permittivities for images: 2.1, 4.0
Trap inputs: 1e+12 cm-2 at mid-HfO2, 1e+13 s-1, depth 2.0 eV
Trap path alone, A and B: 9.38e-04, 8.00e-03 A/cm2
Rough thin-SiO2 breakdown field (input): 15 MV/cm
SiO2 field / rough breakdown field: 0.48
```
